# Appendix A. Spin in the tunnelling rate of a metallic island

## A.1 Junction, conventions and premises

A Cu lead L and an Al island R are separated by an AlOx barrier. The tunnel resistance of the junction is $R_T=$ 1 × 10⁶ Ω, and the temperature is 0.05 K. A magnetic field is applied, and both metals are taken to be in the normal state. The event of interest is the transfer of one electron from L to R, which costs a free energy $U=$ 0.1 meV.

The conventions are as follows.

- The elementary charge is $e>0$, and $k$ in $kT$ is the Boltzmann constant.
- The free-energy gain of an event is $\Delta E=F_{\text{before}}-F_{\text{after}}$. Here $F$ is the electrostatic energy of the charges minus the work done by the voltage sources. The event above has $\Delta E=-U$.
- Electron energies $\varepsilon$ are measured from the Fermi level of the electrode in which the electron sits, and they include the Zeeman energy.
- $N_L$ and $N_R$ are the numbers of states per unit energy **for one spin direction** in the whole electrode.
- $|t|^2$ is the mean square matrix element between a state in L and a state in R of the same spin.

The matrix element has the dimension of an energy, so the product

$$A=N_LN_R|t|^2 \tag{A1}$$

is a pure number.

The premises are those of the orthodox description:

1. Tunnelling is treated in lowest order, by Fermi's golden rule.
2. Both electrodes have continuous spectra. $N_L$, $N_R$ and $|t|^2$ are the same for both spins and constant over the energies that contribute.
3. The electrons of each electrode follow the Fermi function $f(\varepsilon)=1/(e^{\varepsilon/kT}+1)$ at the common temperature $T$, before and after each event.
4. Tunnelling conserves spin, and the electromagnetic environment exchanges no energy with the tunnelling electron.

The resistance $R_T$ is defined by $I=V/R_T$ for the same junction when both electrodes are held at fixed potentials that differ by $V$. There is then no charging energy, and an electron gains $\Delta E=eV$ in one direction and $\Delta E=-eV$ in the other. The current $I$ is counted as positive when electrons flow in the direction of gain.

## A.2 A wrong attempt

**The argument of this section is wrong, and so is its result.** It sets out to find the rate at $\Delta E=-U$ from the known resistance $R_T$, in two stages: first the matrix element from $R_T$, then the rate from the matrix element.

*First stage.* At zero temperature and bias $V$, the electrons of L within an energy window $eV$ can enter empty states of R. By the golden rule, each of them leaves at the rate $2\pi|t|^2N_R/\hbar$. The window is said to hold $N_L\,eV$ electrons. The current is then

$$I=e\,(N_L\,eV)\,\frac{2\pi}{\hbar}|t|^2N_R ,\qquad \text{(wrong)} \tag{A2}$$

and division by $V$ gives

$$\frac1{R_T}=\frac{2\pi e^2}{\hbar}N_LN_R|t|^2 .\qquad \text{(wrong)} \tag{A3}$$

With the stated resistance this yields $A=\hbar/(2\pi e^2R_T)=$ 6.54 × 10⁻⁴.

*Second stage.* The rate at finite temperature is a sum over both spin directions and over all pairs of states:

$$\Gamma(\Delta E)=2\,\frac{2\pi}{\hbar}\,A\int_{-\infty}^{\infty}d\varepsilon\,f(\varepsilon)\,[1-f(\varepsilon+\Delta E)] . \tag{A4}$$

This formula is correct. So is the value of its integral, $\Delta E/(1-e^{-\Delta E/kT})$, which is derived in Section A.5. Insertion of the value of $A$ from (A3) gives

$$\Gamma_{\text{wrong}}(\Delta E)=\frac{2}{e^2R_T}\,\frac{\Delta E}{1-e^{-\Delta E/kT}} .\qquad \text{(wrong)} \tag{A5}$$

For $\Delta E=-U$ the attempt ends with a rate of 0.104 s$^{-1}$, which is the wrong answer.

## A.3 The symptom

The rate was built from $R_T$, so it has to return $R_T$ when it is used to compute a current. At fixed bias $V$ the net current is the difference of the two directions,

$$I=e\,[\Gamma(eV)-\Gamma(-eV)] . \tag{A6}$$

Write $x=eV/kT$. The thermal factors combine as

$$\frac{x}{1-e^{-x}}-\frac{-x}{1-e^{x}}=x , \tag{A7}$$

because $1/(1-e^{x})=-e^{-x}/(1-e^{-x})$. The wrong rate (A5) therefore gives

$$I_{\text{wrong}}=\frac{2V}{R_T} . \tag{A8}$$

The junction would conduct twice as well as the resistance that was put in. At a bias of 0.0001 V, the definition of $R_T$ requires a current of 1.00 × 10⁻¹⁰ A, whereas (A5) delivers 2.00 × 10⁻¹⁰ A.

The noise shows the same contradiction. At fixed bias, let the events in the two directions be independent Poisson processes. The one-sided spectral density of the current at low frequency is then

$$S=2e^2\,[\Gamma(eV)+\Gamma(-eV)] . \tag{A9}$$

At $V=0$ the wrong rate gives $\Gamma_{\text{wrong}}(0)=2kT/(e^2R_T)$ and hence $S=8kT/R_T$. The Johnson–Nyquist theorem for a resistance $R_T$ in equilibrium demands $S=4kT/R_T$.

Detailed balance does not reveal the fault. The superfluous factor 2 stands in front of both $\Gamma_{\text{wrong}}(\Delta E)$ and $\Gamma_{\text{wrong}}(-\Delta E)$, so their ratio is the same as for the correct rate. A test of the prefactor needs a quantity that changes when all rates are multiplied by the same factor, such as the current or the noise.

## A.4 The faulty line

The fault lies in (A2), in the number of electrons in the window. $N_L$ counts the states of one spin direction, so the window holds $2N_L\,eV$ electrons. The density $N_R$ in the same line needs no such factor, because an electron that keeps its spin finds final states of that one spin direction.

The second stage did sum over both spins. The attempt thus used one spin channel to read the matrix element from the resistance and two channels to compute the rate. The value of $A$ came out twice too large, and the rate inherited the factor.

If the spin sum is dropped in both stages, the two omissions cancel in the rate. With $g$ equal spin channels,

$$\Gamma(\Delta E)=g\,\frac{2\pi A}{\hbar}\,\frac{\Delta E}{1-e^{-\Delta E/kT}},\qquad \frac1{R_T}=g\,\frac{2\pi e^2A}{\hbar}, \tag{A10}$$

and elimination of $gA$ leaves a rate that contains $R_T$ but not $g$. The matrix element does not share this protection: for a given $R_T$, the inferred $|t|^2$ is proportional to $1/g$.

## A.5 The mended derivation

**Golden rule.** An electron of spin $\sigma$ passes from a state $k$ in L to a state $q$ in R. Conservation of energy requires $\varepsilon_q=\varepsilon_k+\Delta E$. The initial state must be occupied and the final state empty, so

$$\Gamma(\Delta E)=\frac{2\pi}{\hbar}\sum_{\sigma}\sum_{k,q}|t_{kq}|^2f(\varepsilon_k)[1-f(\varepsilon_q)]\,\delta(\varepsilon_k+\Delta E-\varepsilon_q) . \tag{A11}$$

The sums over $k$ and $q$ run over the states of one spin direction and become integrals with the densities $N_L$ and $N_R$. The sum over $\sigma$ gives a factor 2. The delta function removes one integral, and the result is (A4), with the prefactor $4\pi A/\hbar$.

**Thermal integral.** Let $y=\varepsilon/kT$ and $x=\Delta E/kT$, and write $f_1=1/(e^{y}+1)$ and $f_2=1/(e^{y+x}+1)$. Since $f_1/(1-f_1)=e^{-y}$ and $f_2/(1-f_2)=e^{-y-x}$,

$$f_2(1-f_1)=e^{-x}f_1(1-f_2) . \tag{A12}$$

Subtraction of this from $f_1(1-f_2)$ gives $f_1-f_2$ on one side and $(1-e^{-x})f_1(1-f_2)$ on the other. For $x\neq0$,

$$f_1(1-f_2)=\frac{f_1-f_2}{1-e^{-x}} . \tag{A13}$$

The numerator has the antiderivative

$$\int(f_1-f_2)\,dy=\ln\frac{1+e^{-y-x}}{1+e^{-y}} , \tag{A14}$$

which tends to $0$ for $y\to\infty$ and to $-x$ for $y\to-\infty$. The integral of $f_1-f_2$ over all $y$ is therefore $x$. Multiplication by $kT$ restores the energy scale:

$$\int_{-\infty}^{\infty}d\varepsilon\,f(\varepsilon)[1-f(\varepsilon+\Delta E)]=\frac{\Delta E}{1-e^{-\Delta E/kT}} . \tag{A15}$$

**Resistance.** The rate is now

$$\Gamma(\Delta E)=\frac{4\pi}{\hbar}N_LN_R|t|^2\,\frac{\Delta E}{1-e^{-\Delta E/kT}} . \tag{A16}$$

Insertion into (A6), with the help of (A7), gives $I=(4\pi e^2/\hbar)N_LN_R|t|^2\,V$. The current is linear in $V$ at every temperature covered by the premises, and comparison with $I=V/R_T$ yields

$$\boxed{\frac1{R_T}=\frac{4\pi e^2}{\hbar}N_LN_R|t|^2}\qquad(N_L,N_R\text{ per spin}). \tag{A17}$$

If the densities are instead counted for both spins together, $D_L=2N_L$ and $D_R=2N_R$, the same relation reads $1/R_T=\pi e^2D_LD_R|t|^2/\hbar$.

**Rate.** Elimination of the matrix element between (A16) and (A17) gives

$$\boxed{\Gamma(\Delta E)=\frac{1}{e^2R_T}\,\frac{\Delta E}{1-e^{-\Delta E/kT}}} \tag{A18}$$

**Detailed balance.** The reverse event has the gain $-\Delta E$. Its matrix element is the complex conjugate of the forward one, so the prefactor is the same, also in a magnetic field. The ratio of the two rates is

$$\frac{\Gamma(\Delta E)}{\Gamma(-\Delta E)}=\frac{e^{\Delta E/kT}-1}{1-e^{-\Delta E/kT}}=e^{\Delta E/kT} . \tag{A19}$$

**Limits.** For $\Delta E\to0$ the denominator of (A18) tends to $\Delta E/kT$, and

$$\Gamma(0)=\frac{kT}{e^2R_T} . \tag{A20}$$

For $\Delta E\gg kT$ the rate approaches $\Delta E/(e^2R_T)$. For $-\Delta E\gg kT$ it approaches $|\Delta E|\,e^{-|\Delta E|/kT}/(e^2R_T)$.

**Noise.** With (A18), the sum in (A9) becomes

$$S=\frac{2eV}{R_T}\coth\frac{eV}{2kT} , \tag{A21}$$

which tends to $4kT/R_T$ for $V\to0$. Both contradictions of Section A.3 are thereby removed.

## A.6 An independent count with the Landauer formula

The factor $4\pi$ in (A17) can be confirmed without the golden rule. Take a model junction of two identical tight-binding chains with site energy zero and hopping amplitude $-w$, joined by a weak link of amplitude $-v$. The band is $\varepsilon=-2w\cos k$ with $k$ in units of the inverse lattice spacing, and the Fermi level lies at the band centre, $k=\pi/2$.

*Transmission.* Let a wave $e^{ikn}+r\,e^{-ikn}$ fill the sites $n\le0$ and a wave $s\,e^{ikn}$ the sites $n\ge1$. The equations at the two sites next to the link are satisfied if

$$w\,(e^{ik}+r\,e^{-ik})=v\,s\,e^{ik},\qquad w\,s=v\,(1+r) . \tag{A22}$$

At $k=\pi/2$, with $\tau=v/w$, they become $1-r=\tau s$ and $s=\tau(1+r)$. Their solution is $s=2\tau/(1+\tau^2)$. The velocity is the same on both sides, so the transmission probability is

$$\mathcal T=|s|^2=\frac{4\tau^2}{(1+\tau^2)^2} . \tag{A23}$$

*Densities and matrix element.* An isolated chain of $M$ sites has end-site amplitudes of magnitude $\sqrt{2/(M+1)}\,\sin k$ and wave numbers spaced by $\pi/(M+1)$. Its density of states per spin is $N=(M+1)/(2\pi w\sin k)$. The product of $N$ and the squared end-site amplitude is $\sin k/(\pi w)$, which equals $1/(\pi w)$ at the band centre. The link couples the two end sites, so

$$A=N_LN_R|t|^2=\frac{v^2}{\pi^2w^2}=\frac{\tau^2}{\pi^2} . \tag{A24}$$

*Conductance.* In linear response at zero temperature, each spin direction contributes $(e^2/h)\mathcal T$. To lowest order in $\tau^2$, and with $h=2\pi\hbar$,

$$\frac1{R_T}=\frac{2e^2}{h}\,4\tau^2=\frac{2e^2}{2\pi\hbar}\,4\pi^2A=\frac{4\pi e^2}{\hbar}A , \tag{A25}$$

in agreement with (A17). One spin direction alone would give $2\pi e^2A/\hbar$, which is the faulty relation (A3).

## A.7 Size of the error in the Cu/AlOx/Al junction

The thermal energy is $kT=$ 0.00431 meV, so the event has $\Delta E/kT=$ −23.2. The table compares the two calculations at the same $R_T$, $T$ and $U$.

| Quantity | Mended | Wrong attempt |
|---|---|---|
| $A=N_LN_R\lvert t\rvert^2$ | 3.27 × 10⁻⁴ | 6.54 × 10⁻⁴ |
| $\Gamma(-U)$ in s$^{-1}$ | 0.0520 | 0.104 |
| $1/\Gamma(-U)$ in s | 19.2 | 9.62 |
| $\Gamma(0)$ in s$^{-1}$ | 2.69 × 10⁷ | 5.38 × 10⁷ |
| $\Gamma(+U)$ in s$^{-1}$ | 6.24 × 10⁸ | 1.25 × 10⁹ |
| $\Gamma(+U)/\Gamma(-U)$ | 1.20 × 10¹⁰ | 1.20 × 10¹⁰ |

The correct rate of the costly event is 0.0520 s$^{-1}$, and the attempt overstates it by a factor of 2.0. If this event is the sole way out of the charge state, the mean waiting time is $1/\Gamma(-U)$, and the attempt halves it. The magnitude $|t|$ is overstated by a factor $\sqrt2$, that is by 41.4 percent. The last row is the same in both columns, as detailed balance requires.

The error can also be expressed as an error of temperature. Suppose the doubled rate is interpreted with the correct formula (A18) at unchanged $R_T$ and $U$. The apparent temperature $T'$ then satisfies

$$\frac{1}{e^{U/kT'}-1}=\frac{2}{e^{U/kT}-1} , \tag{A26}$$

and solving for $T'$ gives

$$kT'=\frac{U}{\ln\left[\tfrac12\left(1+e^{U/kT}\right)\right]} . \tag{A27}$$

For the junction this is $T'=$ 0.05154 K, which lies 3.08 percent above the true temperature. A temperature error of this size changes $\Gamma(-U)$ as much as the lost spin factor does. The current at fixed bias separates the two causes: by (A7) the correct current $V/R_T$ does not depend on temperature, whereas the lost spin factor doubles it.